## Pinch points from four modes

**General statement.** Let a coarse-grained flux field $\mathbf B$ in three dimensions have the entropic weight $\exp(-\tfrac K2\int B^2)$. The ice rule is $\nabla\cdot\mathbf B=0$. Defects are sources $\pm Q$ with total density $n$, placed independently apart from the flux they emit. Replacing their charge distribution by a Gaussian of the same variance $Q^2n$ adds the factor $\exp[-\int(\nabla\cdot\mathbf B)^2/(2Q^2n)]$. With $\mathbf B(\mathbf q)=V^{-1/2}\int \mathbf B\,e^{-i\mathbf q\cdot\mathbf r}d^3r$, the quadratic form is $K\delta_{ij}+q_iq_j/(Q^2n)$, and its inverse is

$$\langle B_i(\mathbf q)B_j(-\mathbf q)\rangle=\frac1K\left(\delta_{ij}-\frac{q_iq_j}{q^2+\kappa^2}\right),\qquad \kappa^2=KQ^2n .$$

Since $1/(q^2+\kappa^2)$ is the transform of $e^{-\kappa r}/(4\pi r)$, defects screen the correlations. For $n\to0$ and $r\neq0$ they become dipolar, $(3\hat r_i\hat r_j-\delta_{ij})/(4\pi Kr^3)$.

**Model.** Take a model spin ice on the pyrochlore lattice with cubic constant $a$. The four sites of an "up" tetrahedron lie at $\mathbf d_a$ from its centre, where

$$\mathbf d_{1,\dots,4}=\tfrac a8\{(1,1,1),(1,-1,-1),(-1,1,-1),(-1,-1,1)\}.$$

The spins are $\sigma_a\hat{\mathbf d}_a$, and $Q_t=\sum_{a\in t}\sigma_a$ is the charge of tetrahedron $t$. Let the $\sigma_a$ be real numbers with weight

$$\exp\Big[-\frac\mu2\sum_i\sigma_i^2-\frac1{2\nu}\sum_tQ_t^2\Big].$$

Put $\mathbf q=\frac{2\pi}a(h,k,l)$ and $\theta_a=\mathbf q\cdot\mathbf d_a$. Fourier amplitudes use the site positions and a factor $N^{-1/2}$ for $N$ primitive cells. The charges of up and down tetrahedra are then $\sum_a\sigma_ae^{\pm i\theta_a}$, so each $\mathbf q$ has four modes with correlation matrix

$$C=\left[\mu\,\mathbb 1+\frac2\nu\left(cc^T+ss^T\right)\right]^{-1},\qquad c_a=\cos\theta_a,\quad s_a=\sin\theta_a .$$

For $\nu\to0$ two of the four modes survive at generic $\mathbf q$, each with variance $1/\mu$. Requiring $\langle\sigma_a^2\rangle=1$ in this limit gives $\mu=\tfrac12$, which is kept below.

**Spin-flip channel.** Let the neutron polarisation be along $[1\bar10]$ and $\mathbf q$ lie in the $(h,h,l)$ plane. Magnetic spin-flip scattering then selects the spin component perpendicular to both. At $(002)$ this is the component along $\mathbf e=[110]/\sqrt2$, which is followed here at nearby $\mathbf q$ too. Its amplitude is $\frac2{\sqrt3}\phi$, with $\phi=(\sigma_1-\sigma_4)/\sqrt2$. Per primitive cell, in units of the squared moment and without the form factor, the intensity is $S=\frac43\langle|\phi|^2\rangle$.

Write $\mathbf q=\frac{2\pi}a(h,h,2+\delta)$, $H=\pi h/2$ and $D=\pi\delta/2$. Since $\theta_2=\theta_3$, the combination $\sigma_2-\sigma_3$ decouples. In the basis $(\sigma_1,\sigma_4,(\sigma_2+\sigma_3)/\sqrt2)$ the two constraints for $\nu\to0$ leave one vector,

$$w=\left(\sqrt2\sin(H-D),\ \sqrt2\sin(H+D),\ \sin2H\right).$$

Projecting $\phi$ on it gives

$$S=\frac4{3\mu}\,\frac{\cos^2\!H\,\sin^2\!D}{\cos^2\!H\,\sin^2\!D+\sin^2\!H\,(\cos^2\!D+\cos^2\!H)}\ \longrightarrow\ \frac4{3\mu}\,\frac{\delta^2}{\delta^2+2h^2}$$

for small $h,\delta$. The limit at $(002)$ depends on the direction of approach: it is $4/(3\mu)$ along $[001]$ and zero along $[110]$. This is the pinch point.

**With defects.** On the transverse line $\delta=0$, $c\cdot\sigma=-\sqrt2\,\sin H\,\phi$, while $s$ is orthogonal to $\phi$. One mode remains:

$$S(h,h,2)=\frac{4/3}{\mu+(4/\nu)\sin^2(\pi h/2)} .$$

On the line $h=0$, $\phi$ is orthogonal to both $c$ and $s$, so $S=4/(3\mu)$ for every $\nu$.

**Comparison.** Each spin carries flux $\sigma_a$ over the distance $\ell=\sqrt3a/4$ between tetrahedron centres, so $\mathbf B$ is the density of $\ell\sigma_a\hat{\mathbf d}_a$. The factors $e^{-i\mathbf G\cdot\mathbf d_a}$ at $\mathbf G=(002)$ are equal for $a=1,4$. Hence $S$ at $\mathbf G+\mathbf p$ measures $B_e(\mathbf p)$:

$$\langle B_eB_e\rangle=\frac{4\ell^2}{a^3}S=\frac{3}{4a}S,\qquad K=\mu a .$$

There are $8/a^3$ tetrahedra per volume. If a fraction $x$ of them carries $\pm2$ independently, then $Q=2$, $n=8x/a^3$ and $\nu=4x$. Therefore $\kappa^2=8\mu\nu/a^2=16x/a^2$. With $p^2=8\pi^2h^2/a^2$, the general statement becomes

$$S=\frac4{3\mu}\,\frac{\kappa^2}{p^2+\kappa^2},$$

which is the lattice result with $\sin^2H$ replaced by $H^2$.

For an assumed $a=$ 1.0 nm and an assumed $x=$ 0.01, the screening length is $1/\kappa=$ 2.50 nm, and the maximum is $S=$ 2.67. The transverse scan gives:

| $h$ | $S/S_{\max}$, four modes | $S/S_{\max}$, general |
|---|---|---|
| 0.02 | 0.835 | 0.835 |
| 0.05 | 0.448 | 0.448 |
| 0.2 | 0.0498 | 0.0482 |
| 0.5 | 0.00990 | 0.00804 |

The half-width at half maximum is $h=$ 0.04505 in the lattice model and 0.04502 in the continuum. The lattice intensity is the larger one at each listed $h$, because $\sin^2H<H^2$.

**Entropic force.** Fix two sources $Q_1,Q_2$ at separation $r$, with no other defects. The field splits into their Coulomb field and a divergence-free part, whose cross term in $\int B^2$ vanishes. The separation-dependent free energy is

$$F(r)=k_BT\,\frac{KQ_1Q_2}{4\pi r}.$$

Since $K=\mu a$ contains no temperature, the force $-dF/dr$ is proportional to $T$, and opposite charges attract. For charges $+2$ and $-2$ at $r=$ 5 nm, $F/(k_BT)=$ −0.0318.